# Confinement and the ideal Schottky barrier of a thin silicon film

## Problem

A silicon film of thickness $L=5$ nm has (100) faces. A metal touches the edge of the film, so that electrons enter it travelling in the plane. Treat the two faces as impenetrable walls, and take the longitudinal and transverse conduction masses as $m_l=0.92\,m_e$ and $m_t=0.19\,m_e$.

(a) Show that the ideal electron barrier is about 16 meV higher than for the same metal on bulk silicon.

(b) Find the change in barrier that would produce the same change in thermionic current at 300 K, and explain why it differs from the answer to (a).

(c) Decide which neglected effects are as large as the shift itself.

"Ideal" means the Schottky-Mott limit: metal and semiconductor share one vacuum level at the interface, with no interface dipole and no image force. The silicon is unstrained. The barrier is the energy from the metal Fermi level to the lowest conduction state in the silicon. The edge geometry matters: a metal on a face would replace one of the hard walls.

## First estimate by scaling

Take the vacuum level as the zero of energy. The metal Fermi level lies at $-\Phi_M$, where $\Phi_M$ is the work function, and the bulk conduction edge at $-\chi$, where $\chi$ is the electron affinity. Their difference is the bulk barrier,

$$\Phi_{\rm bulk}=-\chi-(-\Phi_M)=\Phi_M-\chi .$$

Confinement leaves the metal alone but gives the electron in the film a kinetic energy that it cannot lose. With a mass $m$ for motion across the film, the only energy that can be formed from $\hbar$, $m$ and $L$ is $\hbar^2/(mL^2)$, up to a number.

The uncertainty relation supplies a lower bound. A position confined to an interval of length $L$ has a standard deviation of at most $L/2$. Hence $\Delta p\ge\hbar/(2\Delta z)\ge\hbar/L$. A bound state has zero mean momentum, so $\langle p^2\rangle=(\Delta p)^2$ and

$$\frac{\langle p^2\rangle}{2m}\ \ge\ \frac{\hbar^2}{2mL^2}.$$

With $\hbar^2/(2m_e)=0.0381$ eV nm² and $m=m_l$, the right side is

$$\frac{0.0381}{0.92\times 25}\ {\rm eV}=1.66\ {\rm meV}.$$

Scaling thus gives the dependence on mass and thickness and a scale of millielectronvolts. It does not give the numerical factor, nor does it say which of the two masses to use.

## Exact solution of the model

**Separating the motion.** Let $z$ be normal to the film and $x$ point from the metal into the silicon along an in-plane cubic axis. Silicon has six conduction valleys, two on each cubic axis. Near the minimum of one valley, with wave vectors measured from that minimum,

$$E=-\chi+\frac{\hbar^2}{2}\left(\frac{k_x^2}{m_x}+\frac{k_y^2}{m_y}+\frac{k_z^2}{m_z}\right).$$

One of the three masses is $m_l$ and the other two are $m_t$. There are no cross terms, because the axes of each ellipsoid coincide with the film axes. The envelope function is therefore a plane wave in $x$ and $y$ times a function $f(z)$ that obeys

$$-\frac{\hbar^2}{2m_z}f''=\varepsilon f,\qquad f(0)=f(L)=0 .$$

**The levels.** For $\varepsilon>0$ put $k=\sqrt{2m_z\varepsilon}/\hbar$. The general solution is $f=A\sin kz+B\cos kz$. The condition at $z=0$ gives $B=0$. The condition at $z=L$ gives $\sin kL=0$, so $k=n\pi/L$ with $n=1,2,\dots$; the value $n=0$ makes $f$ vanish everywhere. Energies $\varepsilon\le0$ are excluded: multiplying the equation by $f^*$ and integrating by parts gives $\varepsilon\int|f|^2dz=(\hbar^2/2m_z)\int|f'|^2dz$, which is positive for a nonzero $f$ that vanishes at the walls. Hence

$$E_n(m_z)=\frac{\hbar^2\pi^2n^2}{2m_zL^2}.$$

**Choosing the valley.** The two valleys on the $z$ axis have $m_z=m_l$; the other four have $m_z=m_t$. Their lowest levels are

$$E_1(m_l)=\frac{0.0381\,\pi^2}{0.92\times25}\ {\rm eV}=16.3\ {\rm meV},\qquad
E_1(m_t)=\frac{0.0381\,\pi^2}{0.19\times25}\ {\rm eV}=79.2\ {\rm meV}.$$

The heavier normal mass gives the lower edge, so $m_l$ sets the barrier. Below, $E_1$ without an argument means $E_1(m_l)$.

**The barrier.** In-plane motion adds no energy at $k_x=k_y=0$. The lowest conduction state of the film is thus at $-\chi+E_1$, as if the affinity had fallen to $\chi-E_1$. Subtracting the unchanged metal Fermi level,

$$\Phi_{\rm film}=-\chi+E_1+\Phi_M,\qquad
\boxed{\Delta\Phi=\Phi_{\rm film}-\Phi_{\rm bulk}=\frac{\hbar^2\pi^2}{2m_lL^2}=16.3\ {\rm meV}}$$

or 0.0163 eV. This proves (a). The work function and the affinity cancel in the shift. With the rough values $\Phi_M=4.7$ eV and $\chi=4.05$ eV, the barrier rises from 0.650 to 0.666 eV.

## Comparison of estimate and solution

The exact result is $\pi^2$ times the lower bound, or 16.3 against 1.66 meV. The bound is weak because its two inequalities cannot both be close to equality here. A position spread of $L/2$ needs the probability gathered at the two walls, where the wave function must vanish.

A smooth trial function shows where the larger factor comes from. With $s$ measured from the midplane, let $g=L^2/4-s^2$, which vanishes at both walls. Then

$$\int_{-L/2}^{L/2}g'^2ds=\int_{-L/2}^{L/2}4s^2ds=\frac{L^3}{3},$$

$$\int_{-L/2}^{L/2}g^2ds=\frac{L^5}{16}-\frac{L^5}{24}+\frac{L^5}{80}=\frac{L^5}{30}.$$

The mean kinetic energy is $\hbar^2/(2m_l)$ times the ratio of these integrals, $10/L^2$. This gives $10\times1.66=16.6$ meV, an upper bound by the variational principle and 1.3 % above the exact level.

Both treatments give the same scaling. The shift is 45.4 meV at 3 nm and 4.1 meV at 10 nm, and it vanishes as $L^{-2}$ in the bulk limit. A thickness error $\delta L$ changes it by the fraction $-2\,\delta L/L$ to first order. One atomic layer, 0.136 nm, is therefore worth about 5 %: the shift is 17.3 meV with one layer fewer and 15.5 meV with one more.

**Does the envelope picture hold?** The silicon minima lie far from $k=0$, and the film is only some 37 layers thick. A lattice chain with layer spacing $d$ can test the use of a mass under these conditions. Let its hopping energies be $v$ to first and $u$ to second neighbours, so that its band is

$$E(\phi)=2v\cos\phi+2u\cos2\phi,\qquad \phi=kd .$$

Away from $\phi=0$ and $\pi$, the condition $E'=0$ gives $\cos\phi_0=-v/(4u)$. The curvature there is

$$E''(\phi_0)=-2v\cos\phi_0-8u\cos2\phi_0=8u\cos^2\phi_0-8u(2\cos^2\phi_0-1)=8u\sin^2\phi_0 .$$

Setting this equal to $\hbar^2/(m_ld^2)$ fixes $u$. In silicon the minima lie roughly 0.85 of the way from $k=0$ to the bulk zone boundary at $2\pi/a$, where $a=4d$ is the cubic lattice constant. Hence $\phi_0=0.85\,\pi/2$, which fixes $v$.

A chain of $N$ sites requires the wave function to vanish on two missing sites beyond each end. Placing the wall midway between those two gives an effective thickness $(N+2)d$. For 35 sites this is 5.024 nm, where the hard-wall formula predicts 16.20 meV. Diagonalization gives a pair of levels, one combination of the two valleys each, with mean 16.17 meV above the bulk minimum. The agreement supports both the mass and the wall position. The pair is split because the walls couple the valleys; the largest splitting for 33 to 38 sites is 1.5 meV. In this chain the lower level, which strictly defines the barrier, thus lies up to about 0.8 meV below the mean. The splitting in a real film depends on interface details that the chain lacks.

## The current at 300 K

A barrier is an energy edge, whereas a current samples all states above that edge. Assume ballistic emission, Boltzmann statistics and unit transmission above the barrier. Compare the film with a slice of bulk silicon of the same thickness, holding the metal and the temperature fixed.

For one valley, the particle current per unit contact width is

$$I_{\rm film}=2e^{-\Phi_{\rm bulk}/kT}\sum_n e^{-E_n/kT}\int_0^\infty\!\frac{dk_x}{2\pi}\int_{-\infty}^{\infty}\!\frac{dk_y}{2\pi}\,\frac{\hbar k_x}{m_x}\,
e^{-\hbar^2k_x^2/2m_xkT-\hbar^2k_y^2/2m_ykT}.$$

The factor 2 counts spin. The $k_x$ integral, without its $2\pi$, is $kT/\hbar$, because the velocity is the derivative of the energy divided by $\hbar$; the mass $m_x$ drops out. The $k_y$ integral is $\sqrt{2\pi m_ykT}/\hbar$. In the bulk slice the sum over $n$ is replaced by

$$L\int_{-\infty}^{\infty}\frac{dk_z}{2\pi}\,e^{-\hbar^2k_z^2/2m_zkT}=L\sqrt{\frac{m_zkT}{2\pi\hbar^2}}\equiv B(m_z).$$

With $S(m_z)=\sum_n e^{-E_n(m_z)/kT}$, the common factors cancel and the current ratio is

$$R=\frac{\sum_{\rm valleys}\sqrt{m_y}\,S(m_z)}{\sum_{\rm valleys}\sqrt{m_y}\,B(m_z)} .$$

At 300 K, $kT=25.85$ meV. For the heavy normal mass the levels are 16.3, 65.4 and 147 meV, so

$$S(m_l)=0.531+0.080+0.003=0.614,\qquad B(m_l)=1.114 .$$

For the light normal mass, $S(m_t)=e^{-79.2/25.85}=0.047$ and $B(m_t)=0.506$.

The three valley pairs have $\sqrt{m_y/m_e}=0.436$ for the pair on $z$, 0.436 for the pair on $x$ and 0.959 for the pair on $y$. Therefore

$$R=\frac{0.436\times0.614+(0.436+0.959)\times0.047}{0.436\times1.114+(0.436+0.959)\times0.506}=0.28 .$$

A bulk contact would carry this reduced current if its barrier were higher by

$$-kT\ln R=33\ {\rm meV},$$

which answers the first part of (b). It is twice the shift of the edge. The heavy pair alone would give $-kT\ln(0.614/1.114)=15$ meV, which is close to $E_1$ at this temperature but not at every temperature. The rest comes from the other four valleys. They supply more than half of the bulk current, but in the film their edge is 79 meV up.

The two measures agree in the limit of low temperature. Only the $n=1$ level of the heavy pair then survives in the numerator, while the denominator varies as $\sqrt T$. Thus $R\propto T^{-1/2}e^{-E_1/kT}$, and $-kT\ln R\to E_1$ because $kT\ln T\to0$. In a thick film the sums approach the integrals, $R\to1$, and both measures vanish.

## Effects left out

**Walls of finite height.** Let the oxide barrier be $V=3.1$ eV and the oxide mass $m_{\rm ox}=0.5\,m_e$, both rough. The ground state is $\cos ks$ inside and decays as $e^{-\kappa|s|}$ outside. Continuity of $f$ and of $f'/m$, which conserves the current, gives

$$\frac{k}{m_l}\tan\frac{kL}{2}=\frac{\kappa}{m_{\rm ox}},\qquad \kappa=\frac{\sqrt{2m_{\rm ox}(V-\varepsilon)}}{\hbar}.$$

For a high wall write $kL/2=\pi/2-\eta$ with small $\eta$. Then $\tan(kL/2)=\cot\eta\approx1/\eta$, so $\eta\approx km_{\rm ox}/(m_l\kappa)$ and

$$k\left(L+\frac{2m_{\rm ox}}{m_l\kappa}\right)\approx\pi .$$

The film acts as if it were thicker. Neglecting $\varepsilon$ beside $V$, $\kappa=\sqrt{0.5\times3.1/0.0381}=6.4$ nm⁻¹. The added thickness is 0.17 nm, and the level falls to $16.35\,(5/5.17)^2=15.3$ meV. The full matching condition also gives 15.3 meV.

**Polarization of the surroundings.** An electron in silicon, with relative permittivity 11.7, is repelled by the charge it induces at an oxide of permittivity 3.9. Each reflection in a face multiplies the image charge by

$$\gamma=\frac{11.7-3.9}{11.7+3.9}=0.5 .$$

The images have the sign of the electron, so the energy rises. Summing the repeated images, with the factor one half that belongs to an induced charge, and averaging over the ground state gives 20 meV. This is larger than the kinetic shift. It holds for thick oxide on both sides and far from the metal; near the contact the metal screens it. For the contact field used below, the barrier top lies only about 2 nm from the metal, where most of this energy is screened, so it cannot simply be added to the barrier.

**Fields.** A field of 0.1 MV/cm normal to the film moves the lowest level by $-1.6$ meV relative to the potential at the midplane. The first-order term vanishes by symmetry.

A field $F$ of the same size at the contact, directed so as to pull electrons into the silicon, matters more. At a distance $x$ from the metal, the image force and the field lower the electron energy by

$$w(x)=\frac{e^2}{16\pi\epsilon_0\epsilon_rx}+eFx .$$

The barrier top is where $w$ is least. Setting $w'=0$ gives $x^2=e/(16\pi\epsilon_0\epsilon_rF)$. The two terms are then equal, and

$$w_{\min}=2eFx=\sqrt{\frac{e^3F}{4\pi\epsilon_0\epsilon_r}}=35\ {\rm meV}.$$

Tunnelling through the triangular barrier, without image rounding, adds current below the top. In the semiclassical approximation with transport mass $m_t$ it is equivalent to a lowering of about 25 meV at 300 K. The tunnelling exponents that matter here are of order one, where the approximation is poor, so this value is only a rough scale for the tunnelling part. Reflection of electrons above the top, neglected here, can offset much or all of the gain at an abrupt junction. The image and tunnelling values are not additive, since the image force changes the barrier shape. Both effects also act in a bulk contact. The image term cancels from the shift if the field and the dielectric surroundings are the same; a thin film in oxide need not meet that condition.

**Interface states.** Let interface charge pull the Fermi level toward a neutrality level at depth $\Phi_N$ below vacuum. In a linear model the Fermi level ends at depth

$$W=S_p\Phi_M+(1-S_p)\Phi_N$$

below the vacuum level on the silicon side, where $S_p=1$ is the ideal limit. With the rough values $S_p=0.2$ and $\Phi_N=4.8$ eV, $W=0.2\times4.7+0.8\times4.8=4.78$ eV. The bulk barrier $W-\chi$ is then 0.73 eV, which is 80 meV above the ideal one. This offset is $(1-S_p)(\Phi_N-\Phi_M)$, and an error of 0.1 eV in $\Phi_N$ alone would change it by 80 meV, so it only illustrates how large such an offset can be. In the film the barrier is $W-\chi+E_1$, so the shift is still $E_1$ provided that $\Phi_N$ does not move with confinement. If $\Phi_N$ increases by $\delta$, the shift becomes $E_1+(1-S_p)\delta$.

For (c), then, image lowering is larger than the shift. So is polarization far from the metal, though not at the barrier top for the contact field used here. The tunnelling estimate is comparable with the shift, and pinning can move the absolute barrier by more than the shift, as it does for the chosen values. Finite walls, one layer of thickness and the stated normal field each change it by 10 % or less. Boltzmann statistics are safe, since $e^{-\Phi_{\rm film}/kT}$ is about $6\times10^{-12}$.

## Beside a real contact

The work function, affinity, permittivities and oxide data are rough. A real contact can also have an interface dipole, which the ideal limit leaves out; in the linear model above, with the chosen values, it moves the absolute barrier by more than the confinement shift. Contacts to heavily doped silicon also have fields well above 0.1 MV/cm, where tunnelling matters more than it does here. The 16 meV is therefore the kinetic contribution to a difference between two ideal barriers, and not a prediction of a measured barrier. The numerical output below lists the values at higher precision.

## Computed values

```
hbar^2/(2 m_e): 0.038100 eV nm^2
film thickness L: 5.0 nm
longitudinal mass: 0.92 m_e
transverse mass: 0.19 m_e
metal work function (rough): 4.70 eV
silicon affinity (rough): 4.05 eV
ideal bulk barrier: 0.6500 eV
ideal film barrier: 0.6663 eV
barrier rise, formula: 16.349 meV
barrier rise, diagonalization: 16.349 meV
second subband, m_l: 65.40 meV
lowest subband, m_t: 79.16 meV
rise at L = 3 nm: 45.41 meV
rise at L = 10 nm: 4.09 meV
atomic layer spacing: 0.1358 nm
rise, one layer thinner: 17.27 meV
rise, one layer thicker: 15.50 meV
chain effective thickness: 5.024 nm
chain doublet mean: 16.17 meV
hard-wall value there: 16.20 meV
largest chain splitting, 33-38 sites: 1.53 meV
oxide wall height (rough): 3.1 eV
oxide mass (rough): 0.5 m_e
rise with finite walls: 15.29 meV
silicon permittivity (rough): 11.7 (relative)
oxide permittivity (rough): 3.9 (relative)
polarization self-energy: 19.77 meV
temperature: 300 K
thermal energy kT: 25.85 meV
film/bulk current ratio: 0.2794 (none)
current-equivalent barrier rise: 32.97 meV
field, normal or at contact: 0.1 MV/cm
normal-field shift from midplane: -1.63 meV
image-force lowering, bulk-like: 35.08 meV
tunnelling-equivalent lowering: 24.73 meV
pinning slope S (rough): 0.2 (none)
neutrality level below vacuum (rough): 4.8 eV
pinned bulk barrier: 0.7300 eV
pinned film barrier: 0.7463 eV
Boltzmann factor at film barrier: 6.39e-12 (none)
```
